# Lifetime crossover of interstitial iron and iron-boron pairs in silicon

## Problem

Iron dissolved in boron-doped silicon sits either next to a boron acceptor, as a pair FeB, or alone, as interstitial iron Fe$_i$. Strong light splits the pairs; in the dark they form again. Both forms are recombination centres, with different strengths.

A uniform sample at 300 K has equilibrium hole density $p_0=10^{16}\ \mathrm{cm^{-3}}$ and dissolved iron density $N=10^{12}\ \mathrm{cm^{-3}}$. The defect parameters below define the model. They are rounded literature values; part (d) shows how the results change if the pair's $\sigma_n$ is ten times smaller.

| Centre | Level | $\sigma_n$ (cm²) | $\sigma_p$ (cm²) |
|---|---|---|---|
| Fe$_i$ | $E_v+0.38$ eV | $5\times10^{-14}$ | $7\times10^{-17}$ |
| FeB | $E_c-0.23$ eV | $3\times10^{-14}$ | $2\times10^{-15}$ |

Rough host data are: gap 1.12 eV, $N_c=2.86\times10^{19}$ and $N_v=3.10\times10^{19}\ \mathrm{cm^{-3}}$, and thermal speeds $v_n=2.03\times10^7$ and $v_p=1.68\times10^7$ cm/s.

(a) Derive the Shockley-Read-Hall (SRH) lifetime at excess density $\Delta n$, with its low- and high-injection limits.

(b) Compute the lifetime curves before and after complete dissociation.

(c) Find where they cross. Show that there is at most one crossing, and state when it exists.

(d) Explain the crossing physically and find how it depends on doping, temperature and the defect parameters.

(e) Treat incomplete dissociation and other recombination. How is the iron density obtained from two lifetimes, and how do errors grow near the crossing?

(f) Estimate how long the dissociated state lasts in the dark.

## Solution

### (a) The lifetime

Let $f$ be the fraction of centres whose level holds an electron. For Fe$_i$, a donor, the filled state is neutral and the empty state positive. For the FeB level, an acceptor, the filled state is negative and the empty state neutral.

With $k_n=v_n\sigma_n$ and $k_p=v_p\sigma_p$, the net electron and hole capture rates per centre are

$$r_n=k_n n(1-f)-e_n f,\qquad r_p=k_p p f-e_p(1-f).$$

The emission rates $e_n,e_p$ follow from detailed balance: in equilibrium each net rate vanishes separately. For non-degenerate carriers,

$$n_0=N_c e^{-(E_c-E_F)/kT},\qquad \frac{1-f_0}{f_0}=e^{(E_t-E_F)/kT},$$

where a degeneracy factor, if any, is absorbed in the effective level $E_t$. Hence

$$e_n=k_n n_0\frac{1-f_0}{f_0}=k_n n_1,\qquad n_1=N_c e^{-(E_c-E_t)/kT}.$$

In the same way, with $p_0=N_v e^{-(E_F-E_v)/kT}$,

$$e_p=k_p p_0\frac{f_0}{1-f_0}=k_p p_1,\qquad p_1=N_v e^{-(E_t-E_v)/kT}.$$

Multiplication shows that $n_1p_1=n_0p_0$. The emission rates are taken to keep these values under illumination.

In steady state $r_n=r_p$. Collecting the terms in $f$ gives

$$f=\frac{k_n n+k_p p_1}{D},\qquad 1-f=\frac{k_n n_1+k_p p}{D},$$

$$D=k_n(n+n_1)+k_p(p+p_1).$$

Insert these in $r_n$. The terms $k_n^2nn_1$ cancel, and the recombination rate per volume is

$$U=N r_n=N\frac{k_nk_p(np-n_1p_1)}{D}.$$

For dilute centres the trapped charge is negligible, so $n=n_0+\Delta n$ and $p=p_0+\Delta n$. Then

$$np-n_0p_0=\Delta n\,(n_0+p_0+\Delta n).$$

Define $\tau_n=1/(Nk_n)$ and $\tau_p=1/(Nk_p)$. Dividing $D$ by $Nk_nk_p$ turns $k_n$ into $\tau_p$ and $k_p$ into $\tau_n$, so that

$$\tau=\frac{\Delta n}{U}=\frac{\tau_p(n_0+n_1+\Delta n)+\tau_n(p_0+p_1+\Delta n)}{n_0+p_0+\Delta n}.$$

It is useful to write this as

$$\tau=\frac{A+S\Delta n}{M+\Delta n},\qquad M=n_0+p_0,$$

$$A=\tau_p(n_0+n_1)+\tau_n(p_0+p_1),\qquad S=\tau_n+\tau_p.$$

The limits are $\tau\to A/M$ for small $\Delta n$ and $\tau\to S$ for large $\Delta n$. The derivative

$$\frac{d\tau}{d\Delta n}=\frac{SM-A}{(M+\Delta n)^2}$$

has a fixed sign, so each curve runs monotonically between its limits.

### (b) The two curves

For Fe$_i$,

$$\tau_{n,i}=\frac{1}{10^{12}\times2.03\times10^7\times5\times10^{-14}}\ \mathrm{s}=0.985\ \mathrm{\mu s}.$$

The unrounded speed gives 0.984 µs, which is used below. The other three constants follow likewise: $\tau_{p,i}=850$, $\tau_{n,b}=1.64$ and $\tau_{p,b}=29.8\ \mathrm{\mu s}$, where $b$ denotes the pair.

The important emission density is that of the pair. With $kT=0.02585$ eV,

$$n_{1,b}=2.86\times10^{19}\,e^{-0.23/0.02585}=3.91\times10^{15}\ \mathrm{cm^{-3}}.$$

For interstitial iron, $p_{1,i}=1.28\times10^{13}\ \mathrm{cm^{-3}}$, which is small beside $p_0$. The densities $n_0$, $n_{1,i}$ and $p_{1,b}$ are below $10^8\ \mathrm{cm^{-3}}$ and do not matter here.

Dissociation leaves $p_0$ unchanged if the pairs are neutral in the dark: a neutral pair becomes one Fe$^+$ and one B$^-$, whose charges cancel. The same $M$ therefore serves both curves.

At low injection,

$$\tau_b\simeq1.64+29.8\times\frac{3.91\times10^{15}}{10^{16}}=13.3\ \mathrm{\mu s},\qquad \tau_i\simeq0.985\ \mathrm{\mu s}.$$

The high-injection limits are 31.4 and 851 µs. In between, the formula gives:

| $\Delta n$ (cm⁻³) | Before, $\tau_b$ (µs) | After, $\tau_i$ (µs) |
|---|---|---|
| $10^{12}$ | 13.3 | 1.07 |
| $10^{13}$ | 13.3 | 1.83 |
| $10^{14}$ | 13.4 | 9.40 |
| $3\times10^{14}$ | 13.8 | 25.7 |
| $10^{15}$ | 14.9 | 78.3 |
| $10^{16}$ | 22.3 | 426 |

Dissociation shortens the lifetime at $10^{14}\ \mathrm{cm^{-3}}$ and lengthens it at $3\times10^{14}\ \mathrm{cm^{-3}}$.

### (c) The crossing

Both curves have the denominator $M+\Delta n$. Their difference is therefore

$$\tau_i-\tau_b=\frac{(A_i-A_b)+(S_i-S_b)\Delta n}{M+\Delta n}.$$

The numerator is linear in $\Delta n$. If $S_i\ne S_b$, it has one zero,

$$\boxed{\Delta n_c=\frac{A_b-A_i}{S_i-S_b}}$$

or, written out,

$$\Delta n_c=\frac{\tau_{p,b}(n_0+n_{1,b})+\tau_{n,b}(p_0+p_{1,b})-\tau_{p,i}(n_0+n_{1,i})-\tau_{n,i}(p_0+p_{1,i})}{\tau_{p,i}+\tau_{n,i}-\tau_{p,b}-\tau_{n,b}}.$$

The zero is physical if $\Delta n_c>0$. This requires $A_b-A_i$ and $S_i-S_b$ to have the same sign: the centre with the shorter low-injection lifetime must have the longer high-injection lifetime. If $S_i=S_b$, the curves either do not cross or coincide everywhere.

Here, in µs cm⁻³,

$$A_b=29.75\times3.907\times10^{15}+1.639\times10^{16}=1.326\times10^{17},$$

$$A_i=0.984\times(10^{16}+1.28\times10^{13})=9.85\times10^{15}.$$

With $S_i-S_b=851.1-31.4=819.7\ \mathrm{\mu s}$,

$$\Delta n_c=\frac{1.326\times10^{17}-0.0985\times10^{17}}{819.7}=1.5\times10^{14}\ \mathrm{cm^{-3}}.$$

Both lifetimes there are 13.5 µs. A numerical solution of the occupation and charge-neutrality equations for the same sample, taken to very dilute traps and with emission rates built from Fermi occupations, puts the crossing at $1.4981\times10^{14}\ \mathrm{cm^{-3}}$. The formula gives the same five digits. They measure numerical agreement, not knowledge of the real crossing.

Every $\tau_n$ and $\tau_p$ contains $1/N$, so $N$ cancels from $\Delta n_c$. In the dilute limit the iron content sets the height of the curves but not the position of their crossing.

### (d) Mechanism and sensitivity

**The pair loses electrons by re-emission.** A pair that has captured an electron can emit it at rate $k_{n,b}n_{1,b}$ or capture a hole at rate $k_{p,b}p_0$. At low injection the probability that recombination is completed is

$$P=\frac{k_{p,b}p_0}{k_{p,b}p_0+k_{n,b}n_{1,b}}=\frac{1}{1+\tau_{p,b}n_{1,b}/(\tau_{n,b}p_0)}=0.12.$$

The lifetime is thus $\tau_{n,b}/P=13.3$ µs instead of 1.64 µs.

**Interstitial iron saturates.** Its electron capture is fast, but neutral iron captures holes slowly. Neglecting emission, its filled fraction is

$$f_i\simeq\frac{k_{n,i}\Delta n}{k_{n,i}\Delta n+k_{p,i}(p_0+\Delta n)}.$$

For $\Delta n\ll p_0$, half the centres are filled near

$$\Delta n=p_0\frac{\tau_{n,i}}{\tau_{p,i}}=1.2\times10^{13}\ \mathrm{cm^{-3}}.$$

At the crossing $f_i\simeq0.93$: most centres are waiting for a hole and cannot take another electron. The lifetime has risen from 1 to 13.5 µs, although $\Delta n$ is still far below $p_0$.

**Leading estimate.** When $\tau_{p,i}$ dominates the denominator and $\tau_{p,b}n_{1,b}$ the numerator,

$$\Delta n_c\simeq\frac{\tau_{p,b}}{\tau_{p,i}}n_{1,b}=\frac{\sigma_{p,i}}{\sigma_{p,b}}n_{1,b}=1.4\times10^{14}\ \mathrm{cm^{-3}}.$$

This is about 9% below the full result. For the tabulated parameters, the crossing lies near $10^{14}\ \mathrm{cm^{-3}}$ because a hole-capture ratio of 0.035 multiplies an emission density of $3.9\times10^{15}\ \mathrm{cm^{-3}}$.

**Doping.** Dropping the negligible terms but keeping $p_0$,

$$\Delta n_c\simeq\frac{\tau_{p,b}n_{1,b}+(\tau_{n,b}-\tau_{n,i})p_0}{S_i-S_b}.$$

At $p_0=10^{16}\ \mathrm{cm^{-3}}$ the two terms contribute $1.42\times10^{14}$ and $0.08\times10^{14}\ \mathrm{cm^{-3}}$. The second is proportional to $p_0$. At fixed temperature and defect parameters, the crossing is at $1.4\times10^{14}$ for $p_0=10^{15}$ and at $2.2\times10^{14}$ for $p_0=10^{17}$, all in cm⁻³.

The doping term is positive because $\sigma_{n,b}<\sigma_{n,i}$. With the opposite order and the same positive denominator it would be negative, and heavy enough doping could remove the crossing within this model.

**Temperature and parameters.** In each comparison below, the remaining defect parameters and $p_0$ are fixed.

- Moving the pair level to $E_c-0.21$ or $E_c-0.25$ eV gives $3.2\times10^{14}$ or $0.73\times10^{14}\ \mathrm{cm^{-3}}$. The cause is the exponential in $n_{1,b}$.
- Doubling $\sigma_{p,i}$ gives $3.1\times10^{14}\ \mathrm{cm^{-3}}$, close to the proportionality in the leading estimate.
- Heating to 330 K, with fixed cross sections and level distances from the band edges, gives $3.8\times10^{14}\ \mathrm{cm^{-3}}$. Here $N_c$ grows by $1.1^{3/2}=1.15$ and the exponential by 2.25, so $n_{1,b}$ grows by 2.6.
- Setting $v_p=v_n$ changes the result by about 1%. A common factor in both speeds cancels, and the leading estimate contains no speed.

The value $1.5\times10^{14}\ \mathrm{cm^{-3}}$ is therefore a result for this parameter set at 300 K. A level uncertainty of 0.02 eV alone allows a factor of about two either way.

The weak doping dependence and the dominance of re-emission also belong to this set, through its large $\sigma_{n,b}$. With $\sigma_{n,b}=3\times10^{-15}\ \mathrm{cm^2}$ and all else unchanged, $P$ rises to 0.58 and the low-injection $\tau_b$ to 28 µs. At $p_0=10^{16}\ \mathrm{cm^{-3}}$ the doping term then exceeds the emission term, and the leading estimate is no longer accurate. The crossing lies at $1.6\times10^{14}$, $3.4\times10^{14}$ and $2.1\times10^{15}$ for $p_0=10^{15}$, $10^{16}$ and $10^{17}$, all in cm⁻³. The strength of the doping dependence is thus sensitive to the pair's electron capture cross section. For a pair with level $E_c-0.26$ eV, $\sigma_n=2.5\times10^{-15}$ and $\sigma_p=3\times10^{-14}\ \mathrm{cm^2}$, the term proportional to $p_0$ dominates. The crossing is then at $2.3\times10^{14}\ \mathrm{cm^{-3}}$ for $p_0=10^{16}\ \mathrm{cm^{-3}}$, but at $2.3\times10^{15}\ \mathrm{cm^{-3}}$ for $p_0=10^{17}\ \mathrm{cm^{-3}}$. A crossing near $10^{14}\ \mathrm{cm^{-3}}$ at one doping thus does not by itself establish the re-emission mechanism.

### (e) Partial dissociation and iron measurement

Let a fraction $x$ of the iron be interstitial. Dilute centres act in parallel at the same $\Delta n$, so their rates add:

$$\frac1\tau=\frac{x}{\tau_i}+\frac{1-x}{\tau_b}+\frac1{\tau_o}.$$

Here $\tau_o$ describes all other recombination, assumed unchanged by dissociation. For two states $x_1$ and $x_2$,

$$\frac1{\tau(x_2)}-\frac1{\tau(x_1)}=(x_2-x_1)\left(\frac1{\tau_i}-\frac1{\tau_b}\right).$$

This vanishes at $\Delta n_c$ for any $x_1$ and $x_2$. Incomplete dissociation reduces the separation of the curves without moving their crossing. The background lowers the lifetime at the crossing, again without moving it.

For complete dissociation the iron density is

$$N=C\left(\frac1{\tau_{\rm after}}-\frac1{\tau_{\rm before}}\right),\qquad C=\frac{N}{1/\tau_i-1/\tau_b}=\frac{N\tau_i\tau_b}{\tau_b-\tau_i}.$$

Since $\tau_i,\tau_b\propto1/N$, the factor $C$ does not depend on $N$. At $\Delta n=10^{13}\ \mathrm{cm^{-3}}$,

$$C=10^{12}\times\frac{1.834\times13.283}{13.283-1.834}=2.1\times10^{12}\ \mathrm{\mu s\,cm^{-3}}.$$

At $10^{14}$ it is $3.1\times10^{13}$, and at $10^{15}$ it is $-1.8\times10^{13}$ in the same unit. It diverges and changes sign at the crossing. If the dissociated fraction changes by less than one, the same $C$ yields the density of iron that changed form, not all the iron.

For the errors, first let iron dominate, so that the measured lifetimes are $\tau_i$ and $\tau_b$. Let their small relative errors be $\epsilon_i$ and $\epsilon_b$. To first order $\delta(1/\tau)=-\epsilon/\tau$, and

$$\frac{\delta N}{N}=\frac{-\epsilon_i/\tau_i+\epsilon_b/\tau_b}{1/\tau_i-1/\tau_b}=\frac{-\epsilon_i\tau_b+\epsilon_b\tau_i}{\tau_b-\tau_i}.$$

If the errors are independent with equal standard deviation $\epsilon$, their variances add:

$$\frac{\mathrm{std}(N)}{N}=\epsilon\,\frac{\sqrt{\tau_i^2+\tau_b^2}}{|\tau_b-\tau_i|}.$$

The factor multiplying $\epsilon$ is 1.2 at $10^{13}$, 4.1 at $10^{14}$ and 1.3 at $10^{15}\ \mathrm{cm^{-3}}$. A 1% error in each lifetime thus gives a 4% error in $N$ at $10^{14}\ \mathrm{cm^{-3}}$. A background channel makes this worse: it raises both rates, and hence their absolute errors, but not their difference. For this sample a measurement well away from the crossing, on either side, is preferable if its lifetime accuracy is the same.

### (f) Time available in the dark

In the dark Fe$^+$ diffuses towards B$^-$ in an attractive Coulomb field. Take the field as unscreened, with potential energy $-kT R_c/r$ and

$$R_c=\frac{e^2}{4\pi\varepsilon kT}=4.8\ \mathrm{nm}.$$

For iron concentration $c(r)$, the steady inward flow $J$ to one acceptor obeys

$$J=4\pi r^2D_{\rm Fe}\left(\frac{dc}{dr}+\frac{R_c}{r^2}c\right).$$

Multiplication by $e^{-R_c/r}$ makes the bracket a total derivative:

$$\frac{d}{dr}\left(c\,e^{-R_c/r}\right)=\frac{J}{4\pi D_{\rm Fe}}\frac{e^{-R_c/r}}{r^2}.$$

Integrate from a contact radius $a$, where pairing makes $c=0$, to infinity, where $c=c_\infty$:

$$c_\infty=\frac{J}{4\pi D_{\rm Fe}R_c}\left(1-e^{-R_c/a}\right).$$

An interatomic $a$ is much smaller than $R_c$, so the exponential is negligible and $J=4\pi D_{\rm Fe}R_cc_\infty$. With acceptor density close to $p_0$, the pairing time is

$$t_{\rm pair}=\frac{1}{4\pi D_{\rm Fe}R_cp_0}=\frac{\varepsilon kT}{e^2D_{\rm Fe}p_0}.$$

The rough diffusion coefficient $8.2\times10^{-15}\ \mathrm{cm^2/s}$ gives about 34 minutes. A second measurement taken within a minute meets mostly unpaired iron. Under this model the available time falls as $1/p_0$. Debye screening of the field lengthens it to about 38 minutes here, and from 3.4 to 4.4 minutes at $p_0=10^{17}\ \mathrm{cm^{-3}}$, so the law is approximate.

### The model and a real wafer

Of the effects neglected for this sample, the first and last below are small at the crossing, but the second may not be:

- Trapped charge at the stated $N$ moves the crossing by about 0.01%. In the Fe$_i$ state the excess hole density there exceeds $\Delta n$ by 0.6%. The difference grows at lower injection, to about 5% at $10^{13}$ and 8% at $10^{12}\ \mathrm{cm^{-3}}$, and should be considered if the measurement senses both carriers.
- About 1.5% of the pairs are positively charged in the dark, through a donor level near $E_v+0.1$ eV. Recombination through that level is left out, and a large electron capture cross section of the positive pair can offset the small charged fraction. Suppose the neutral pair captures holes at this level with $\sigma_p=2\times10^{-14}\ \mathrm{cm^2}$. If the positive pair then has $\sigma_n=3\times10^{-14}\ \mathrm{cm^2}$, the crossing falls to $1.3\times10^{14}\ \mathrm{cm^{-3}}$; with $4\times10^{-13}\ \mathrm{cm^2}$ it falls to $0.5\times10^{14}\ \mathrm{cm^{-3}}$. The results above therefore belong to the model with one level per centre.
- Intrinsic recombination has a lifetime of roughly 3 to 8 ms at the crossing, depending on the parametrisation, against 13.5 µs from iron.

The comparison also fails if the light that splits the pairs also activates another defect, such as the boron-oxygen defect. Let it add a small rate $g$ to the second measurement. The apparent crossing then satisfies $1/\tau_i+g=1/\tau_b$. Expanding the difference found in (c) about $\Delta n_c$, where both lifetimes equal $\tau_c$, gives

$$\delta(\Delta n_c)\simeq g\,\tau_c^2\,\frac{M+\Delta n_c}{S_i-S_b}.$$

For $g\tau_c=0.1$ this is

$$0.1\times13.5\times\frac{1.015\times10^{16}}{819.7}=1.7\times10^{13}\ \mathrm{cm^{-3}},$$

an upward shift to first order in $g$; the exact root gives $1.9\times10^{13}\ \mathrm{cm^{-3}}$, an eighth of $\Delta n_c$. At fixed $g$ the shift varies as $1/N$ while $g\tau_c\ll1$ and faster beyond that: a quarter of the iron gives about six times the shift. A clean wafer is thus more easily misread. Non-uniform excess density also breaks the assumptions, since a measured average then mixes regions on both sides of the crossing. The numerical output lists the curves and most of the separate variations.

## Table of computed values

```
temperature 300 K, kT 0.02585 eV, gap 1.12 eV
hole density p0 1.0e+16, iron density N 1.0e+12 cm^-3
Fe_i: Ev+0.38 eV, sigma_n 5e-14, sigma_p 7e-17 cm2
FeB: Ec-0.23 eV, sigma_n 3e-14, sigma_p 2e-15 cm2
masses/m_e (n, p): density of states (1.09, 1.15) speed (0.28, 0.41)
Nc 2.856e+19, Nv 3.095e+19 cm^-3
thermal speeds: vn 2.034e+07, vp 1.680e+07 cm/s
dark electron density n0 1.35e+04 cm^-3
Fe_i: n1 1.06e+07, p1 1.279e+13 cm^-3
FeB: n1 3.907e+15, p1 3.46e+04 cm^-3
Fe_i: tau_n 0.984, tau_p 850.1 us
FeB: tau_n 1.639, tau_p 29.75 us
FeB lifetime limits: low injection 13.265, high 31.4 us
Fe_i lifetime limits: low injection 0.985, high 851.1 us
excess density (cm^-3), lifetime before (FeB), after (Fe_i) (us)
  1.000e+12    13.267     1.070
  1.000e+13    13.283     1.834
  3.000e+13    13.319     3.527
  1.000e+14    13.444     9.402
  1.498e+14    13.532    13.532
  3.000e+14    13.793    25.745
  1.000e+15    14.913    78.266
  1.000e+16    22.329   426.030
crossover, formula 1.4981e+14 cm^-3
crossover, rate equations, dilute 1.4981e+14 cm^-3
lifetime at crossover 13.53 us
part from electron emission of FeB 1.418e+14 cm^-3
part proportional to doping 7.999e+12 cm^-3
part from hole emission of Fe_i -1.53e+10 cm^-3
leading estimate (sigma_p ratio)*n1 1.368e+14 cm^-3
crossover at p0 1e+15: 1.426e+14 cm^-3
crossover at p0 1e+17: 2.218e+14 cm^-3
crossover at 330 K, fixed cross sections: 3.753e+14 cm^-3
crossover with FeB at Ec-0.21 eV: 3.154e+14 cm^-3
crossover with FeB at Ec-0.25 eV: 7.341e+13 cm^-3
crossover with Fe_i sigma_p doubled: 3.112e+14 cm^-3
crossover with vp set equal to vn: 1.515e+14 cm^-3
at 1e+13 cm^-3: C 2.128e+12 us cm^-3, error amplification 1.17
at 1e+14 cm^-3: C 3.126e+13 us cm^-3, error amplification 4.06
at 1e+15 cm^-3: C -1.842e+13 us cm^-3, error amplification 1.26
trapping at N: crossover shift 0.0091 %, extra holes 0.62 % (Fe_i)
FeB positively charged in the dark 1.5 %
rough intrinsic lifetime at crossover 6503 us
carrier degeneracy measure p0/Nv 3.2e-04
rough Fe diffusion coefficient 8.2e-15 cm2/s
Coulomb capture radius 4.76 nm
rough re-pairing time 34 min
```
